# Spin-Free Cumulants of a Triplet and the Equally Weighted Ensemble

Put two electrons in orthonormal orbitals \(a\) and \(b\) and couple them to a triplet. Without spin-dependent forces, its three components \(M=1,0,-1\) have the same energy and the same spatial state. Yet the two-body cumulant, a measure of two-electron correlation, vanishes for \(M=\pm1\) and not for \(M=0\), even after summation over spin. A theory that approximates or neglects this "spin-free" quantity can treat components of one level differently. The fault lies in the products subtracted to form the cumulant.

## What is summed

Let \(P=p\sigma\) denote orbital \(p\) with spin \(\sigma\), and set \(\hbar=1\). Define

\[
\gamma^P_Q=\langle a_P^\dagger a_Q\rangle,\qquad
\gamma^{PR}_{QS}=\langle a_P^\dagger a_R^\dagger a_S a_Q\rangle ,
\]
\[
\lambda^{PR}_{QS}=\gamma^{PR}_{QS}-\gamma^P_Q\gamma^R_S+\gamma^P_S\gamma^R_Q .
\]

For a single determinant the two products reproduce \(\gamma^{PR}_{QS}\), so \(\lambda=0\). The spin-summed quantities are

\[
D^p_q=\sum_\sigma\gamma^{p\sigma}_{q\sigma},\quad
\Gamma^{pr}_{qs}=\sum_{\sigma\tau}\gamma^{p\sigma\,r\tau}_{q\sigma\,s\tau},\quad
\Lambda^{pr}_{qs}=\sum_{\sigma\tau}\lambda^{p\sigma\,r\tau}_{q\sigma\,s\tau}.
\]

\(D\) and \(\Gamma\) do not depend on \(M\). The operator \(E_{pq}=\sum_\sigma a^\dagger_{p\sigma}a_{q\sigma}\) commutes with the total spin, and anticommutation gives

\[
\sum_{\sigma\tau}a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{s\tau}a_{q\sigma}
=E_{pq}E_{rs}-\delta_{qr}E_{ps}.
\]

Let \(O\) be either operator and \(S_-|M\rangle=c_M|M-1\rangle\), with \(c_M>0\). Then

\[
\langle M-1|O|M-1\rangle=\frac{\langle M|S_+OS_-|M\rangle}{c_M^2}
=\frac{\langle M|OS_+S_-|M\rangle}{c_M^2}=\langle M|O|M\rangle ,
\]

because \(S_+S_-|M\rangle=c_M^2|M\rangle\).

## Where \(M\) enters

In a state of definite \(M\), \(\gamma\) has no elements between different spins. Its spin blocks are

\[
\gamma_\alpha=\tfrac12(D+Q_M),\qquad \gamma_\beta=\tfrac12(D-Q_M),
\]

where \(Q_M=\gamma_\alpha-\gamma_\beta\) is the spin density matrix.

To find its dependence on \(M\), take \(t_z=a^\dagger_{p\alpha}a_{q\alpha}-a^\dagger_{p\beta}a_{q\beta}\) and \(t_-=a^\dagger_{p\beta}a_{q\alpha}\). Since \(S_-=\sum_k a^\dagger_{k\beta}a_{k\alpha}\),

\[
[S_-,t_z]=2t_-,\qquad [S_-,t_-]=0 .
\]

Write \(f_M=\langle M|t_z|M\rangle\) and \(u_M=\langle M-1|t_-|M\rangle\). The first commutator, taken between \(\langle M-1|\) and \(|M\rangle\), gives \(c_M(f_M-f_{M-1})=2u_M\). The second, between \(\langle M-2|\) and \(|M\rangle\), gives \(c_{M-1}u_M=c_Mu_{M-1}\), so \(u_M/c_M\) is constant. Hence \(f_M\) changes by equal steps. A half-turn of the spins about \(x\) reverses both \(M\) and \(t_z\), so \(f_{-M}=-f_M\). Therefore, for \(S>0\),

\[
Q_M=\frac MS\,Q,\qquad Q\equiv Q_{M=S}.
\]

Now sum the products in the cumulant. The direct one gives \(D^p_qD^r_s\). In the exchange one, the missing off-diagonal blocks force \(\sigma=\tau\):

\[
\begin{aligned}
\sum_{\sigma\tau}\gamma^{p\sigma}_{s\tau}\gamma^{r\tau}_{q\sigma}
&=\tfrac14(D+Q_M)^p_s(D+Q_M)^r_q+\tfrac14(D-Q_M)^p_s(D-Q_M)^r_q\\
&=\tfrac12D^p_sD^r_q+\tfrac12(Q_M)^p_s(Q_M)^r_q ,
\end{aligned}
\]

since the mixed terms cancel. Thus

\[
\Lambda^{pr}_{qs}(M)=\Gamma^{pr}_{qs}-D^p_qD^r_s+\tfrac12D^p_sD^r_q
+\frac{M^2}{2S^2}Q^p_sQ^r_q .
\]

Only the last term depends on \(M\). It cannot vanish for \(M\ne0\): at \(M=S\) there are \(2S\) more \(\alpha\) than \(\beta\) electrons, so \(\operatorname{Tr}Q=2S\). Setting \(q=r\), \(s=p\) and summing the last term over \(p,r\) gives \((M^2/2S^2)(2S)^2=2M^2\).

## The ensemble

Instead of one component, take

\[
\rho=\frac1{2S+1}\sum_{M=-S}^{S}|M\rangle\langle M| .
\]

\(D\) and \(\Gamma\) are unchanged, being averages of equal numbers. The spin density vanishes because \(\sum_M M=0\). Forming the cumulant from these averaged density matrices gives

\[
\Lambda^{pr}_{qs}(\mathrm{ens})=\Gamma^{pr}_{qs}-D^p_qD^r_s+\tfrac12D^p_sD^r_q .
\]

Equal weights follow from rotational invariance. Within the multiplet, a density operator commuting with \(S_z\) is diagonal in \(M\), with weights \(w_M\). Commuting with \(S_-\) then requires \(w_M=w_{M-1}\).

The order of operations matters. Averaging the separate cumulants leaves the average of \(M^2\), which is \(S(S+1)/3\), and hence an excess \((S+1)/(6S)\,Q^p_sQ^r_q\) over the ensemble cumulant.

## The triplet worked out

The components are

\[
|1\rangle=a^\dagger_{a\alpha}a^\dagger_{b\alpha}|\mathrm{vac}\rangle,\qquad
|0\rangle=\tfrac1{\sqrt2}\left(a^\dagger_{a\alpha}a^\dagger_{b\beta}+a^\dagger_{a\beta}a^\dagger_{b\alpha}\right)|\mathrm{vac}\rangle,
\]

and \(|-1\rangle\), with both spins \(\beta\). Both \(D\) and \(Q\) are unit matrices. From \(|1\rangle\), \(\Gamma^{ab}_{ab}=1\). Exchanging the annihilators changes the sign, so \(\Gamma^{ab}_{ba}=-1\). Orbital \(a\) is never doubly occupied, so \(\Gamma^{aa}_{aa}=0\). Then

\[
\begin{aligned}
\Lambda^{ab}_{ab}&=1-1+0+0=0,\\
\Lambda^{ab}_{ba}&=-1-0+\tfrac12+\tfrac12M^2=\tfrac12(M^2-1),\\
\Lambda^{aa}_{aa}&=0-1+\tfrac12+\tfrac12M^2=\tfrac12(M^2-1).
\end{aligned}
\]

The last two are \(0\) for \(M=\pm1\) and \(-\tfrac12\) for \(M=0\). The ensemble also gives \(-\tfrac12\), whereas the average of the three cumulants is \(-\tfrac16\).

The value \(-\tfrac12\) for \(\Lambda^{aa}_{aa}\) has a direct meaning. With unpolarized spins, the products predict \(1-\tfrac12=\tfrac12\) for an element that is really zero. The cumulant removes this false double occupancy. At \(M=\pm1\) the polarized one-body matrix already excludes it.

## Why not simply use \(M=0\)?

For integer \(S\), the \(M=0\) state has the same two-body \(\Lambda\) as the ensemble. For half-integer \(S\) no component has \(M=0\). Even for the triplet, the agreement hides a difference before the spin sum. In \(|0\rangle\) each spin orbital has occupation \(\tfrac12\), and

\[
\lambda^{a\alpha\,b\alpha}_{a\alpha\,b\alpha}=0-\tfrac14=-\tfrac14,\qquad
\lambda^{a\alpha\,b\beta}_{a\alpha\,b\beta}=\tfrac12-\tfrac14=\tfrac14 .
\]

In the ensemble the pair probabilities are \(\tfrac13\) and \(\tfrac16\), giving \(\tfrac1{12}\) and \(-\tfrac1{12}\). Both sets sum to zero over the four spin choices, but \(|0\rangle\) still singles out the \(z\) axis.

The ensemble's \(\Lambda\) determines its complete two-body \(\lambda\). A rotation-invariant operator on two spins one-half is a combination of the singlet and triplet projectors, or equivalently of the identity and the spin exchange. With antisymmetry under exchange of the annihilators, this means

\[
\lambda^{p\sigma\,r\tau}_{q\sigma'\,s\tau'}
=A^{pr}_{qs}\delta_{\sigma\sigma'}\delta_{\tau\tau'}
-A^{pr}_{sq}\delta_{\sigma\tau'}\delta_{\tau\sigma'} .
\]

Setting \(\sigma'=\sigma\), \(\tau'=\tau\) and summing gives \(\Lambda^{pr}_{qs}=4A^{pr}_{qs}-2A^{pr}_{sq}\). Combining this with the same equation after \(q\leftrightarrow s\) yields

\[
A^{pr}_{qs}=\tfrac16\left(2\Lambda^{pr}_{qs}+\Lambda^{pr}_{sq}\right).
\]

Here \(A^{ab}_{ab}=-\tfrac1{12}\) and \(A^{ab}_{ba}=-\tfrac16\). The parallel-spin element is \(-\tfrac1{12}+\tfrac16=\tfrac1{12}\), and the opposite-spin one is \(-\tfrac1{12}\), as found directly.

## The size of the effect, and its price

With real orbitals and \((pq|rs)\) the Coulomb integral between the distributions \(pq\) and \(rs\), the cumulant contributes \(E_\lambda=\tfrac12\sum_{pqrs}(pq|rs)\Lambda^{pr}_{qs}\) to the energy. Relative to the ensemble, a component is shifted by

\[
\Delta E_\lambda=\frac{M^2}{4S^2}\sum_{pqrs}(pq|rs)Q^p_sQ^r_q .
\]

In the two-orbital model at \(M=\pm1\) this is \(\tfrac14[(aa|aa)+(bb|bb)+2(ab|ba)]\). It contains self-repulsion integrals, so it need not be small.

Triplet CH₂ shows the scale. I chose a C–H distance of 1.10 Å and an angle of 130°, and used the STO-3G basis, restricted open-shell orbitals, a frozen carbon 1s shell and full configuration interaction for the other six electrons. The total energy is \(-38.474\) hartree for both \(M=1\) and \(M=0\), but \(E_\lambda\) is \(-0.104\) hartree for \(M=\pm1\) and \(-0.483\) hartree for \(M=0\) and the ensemble. The difference is \(0.379\) hartree, or 10.3 eV. The remaining part of the energy changes by the opposite amount. No spin-free observable differs between the components, but neglecting the cumulant would have very different consequences in the two cases.

Invariance has a price. In the model, \(\Lambda^{ab}_{ba}=-\tfrac12\) for the ensemble however far apart \(a\) and \(b\) are, because no distance enters its derivation. The element records that the two spins are coupled to a triplet. Its energy contribution still fades with \((ab|ba)\) as the orbitals separate, but the cumulant itself does not become a sum of separate fragment terms. The \(M=\pm1\) determinants have zero cumulant at any distance, at the cost of choosing a spin direction. For \(S=0\) there is one component and no spin density, so the choice does not arise.
